**Odd interorbital hopping and spin splitting on a triangular lattice**

The program tests a three-orbital metal-only model whose hops $t_1$ and $t_{12}$ change sign under bond reversal. With $H_s=S+i(A+s\Lambda)$, where $S$ is real symmetric, $A$ is the odd-hopping part, $\Lambda$ is the spin-orbit part and $s=\pm1$ is the spin, it asserts that the two characteristic determinants differ by $-4\lambda F$. Here $\lambda$ is the spin-orbit constant and $F=A_{23}(S_{11}-E)+A_{12}S_{13}-A_{13}S_{12}$. On a 19-site inversion-symmetric flake it asserts that the Hamiltonian breaks inversion with the odd hops and respects it without them. It also asserts that second-order hopping through chalcogens has an odd part for a prism and none for an octahedron. At $K$ it compares diagonalization with the splitting law $2\min(3\sqrt3|t_{12}|,|\lambda|)$ for five values of $t_{12}$. The output shows a 150 meV valence splitting for rough MoS$_2$-like parameters, and none when both odd hops are removed. It also prints estimates of neglected effects, which rest on rough inputs.

## Numerical verification

```python
# RESULT UNDER TEST
# A metal-only triangular-lattice model with orbitals (dz2, dxy, dx2-y2) has
# inversion only if its hopping matrices obey E(R) = E(-R).  The interorbital
# hops t1 and t12 are odd under bond reversal and break it.  With spin-orbit
# coupling lam*L.S the spin blocks are H_s = S + i(A + s*Lambda), s = +1, -1, and
#   det(H_up - E) - det(H_down - E) = -4*lam*F,
#   F = A23*(S11 - E) + A12*S13 - A13*S12.
# S: real symmetric part of H(k); A: real antisymmetric part (from odd hops).
# Energies in eV, lengths in nm, wave vectors in 1/nm.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(4)
r3 = np.sqrt(3.0)
a = 0.32            # lattice constant, rough
lam = 0.075         # spin-orbit constant, rough
base = dict(e1=1.05, e2=2.10, t0=-0.19, t1=0.40, t2=0.50,
            t11=0.22, t12=0.34, t22=0.06)

# d orbitals as quadratic forms r^T Q r: z2, xy, x2-y2, xz, yz
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-0.5, -0.5, 1.0])
Q[1, 0, 1] = Q[1, 1, 0] = r3 / 2
Q[2] = np.diag([r3 / 2, -r3 / 2, 0.0])
Q[3, 0, 2] = Q[3, 2, 0] = r3 / 2
Q[4, 1, 2] = Q[4, 2, 1] = r3 / 2


def orbital_rep(g):
    """Matrix of the spatial operation g among the five d orbitals."""
    return np.array([[np.trace(qi @ g @ qj @ g.T) / 1.5 for qj in Q] for qi in Q])


def angular_momentum():
    """Lx, Ly, Lz from the generators of rotations."""
    ops = []
    for axis in range(3):
        gen = np.zeros((3, 3))
        i, j = (axis + 1) % 3, (axis + 2) % 3
        gen[i, j], gen[j, i] = -1.0, 1.0
        ops.append(1j * np.array([[np.trace(qi @ (gen @ qj - qj @ gen)) / 1.5
                                   for qj in Q] for qi in Q]))
    return ops


L = angular_momentum()
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(x @ x for x in L), 6 * np.eye(5))
assert np.allclose(L[0][:3, :3], 0) and np.allclose(L[1][:3, :3], 0)
Lz = L[2][:3, :3]


def rot_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def hop_list(p):
    """Six nearest-neighbour hops from one bond, rotation and hermiticity."""
    first = np.array([[p['t0'], p['t1'], p['t2']],
                      [-p['t1'], p['t11'], p['t12']],
                      [p['t2'], -p['t12'], p['t22']]])
    out = []
    for n in range(3):
        g = rot_z(2 * np.pi * n / 3)
        d = orbital_rep(g)[:3, :3]
        bond = (g @ np.array([a, 0, 0]))[:2]
        hop = d @ first @ d.T
        out += [(bond, hop), (-bond, hop.T)]
    return out


def bloch(k, p, spin=0, soc=lam, third=0.0):
    """Bloch matrix; third = third-neighbour hops as a fraction of nearest ones."""
    k = np.asarray(k, float)
    h = np.zeros(k.shape[:-1] + (3, 3), complex)
    h += np.diag([p['e1'], p['e2'], p['e2']]) + spin * soc / 2 * Lz
    for bond, hop in hop_list(p):
        phase = k @ bond
        h += np.exp(1j * phase)[..., None, None] * hop
        if third:
            h += third * np.exp(2j * phase)[..., None, None] * hop
    return h


def bands(k, p, spin=0, **kw):
    return np.linalg.eigvalsh(bloch(k, p, spin, **kw))


def closed_form(k, p):
    """Closed trigonometric forms of S and A."""
    al, be = k[0] * a / 2, r3 * k[1] * a / 2
    ca, sa, cb, sb = np.cos(al), np.sin(al), np.cos(be), np.sin(be)
    c2, s2 = np.cos(2 * al), np.sin(2 * al)
    S = np.zeros((3, 3))
    A = np.zeros((3, 3))
    S[0, 0] = p['e1'] + 2 * p['t0'] * (c2 + 2 * ca * cb)
    S[1, 1] = p['e2'] + 2 * p['t11'] * c2 + (p['t11'] + 3 * p['t22']) * ca * cb
    S[2, 2] = p['e2'] + 2 * p['t22'] * c2 + (3 * p['t11'] + p['t22']) * ca * cb
    S[0, 1] = S[1, 0] = -2 * r3 * p['t2'] * sa * sb
    S[0, 2] = S[2, 0] = 2 * p['t2'] * (c2 - ca * cb)
    S[1, 2] = S[2, 1] = r3 * (p['t22'] - p['t11']) * sa * sb
    A[0, 1] = 2 * p['t1'] * (s2 + sa * cb)
    A[0, 2] = 2 * r3 * p['t1'] * ca * sb
    A[1, 2] = 4 * p['t12'] * sa * (ca - cb)
    return S, A - A.T


def f_value(S, A, energy):
    return A[1, 2] * (S[0, 0] - energy) + A[0, 1] * S[0, 2] - A[0, 2] * S[0, 1]


def lz_formula(S, A, levels, n):
    others = np.delete(levels, n)
    return -4 * f_value(S, A, levels[n]) / np.prod(levels[n] - others)


# Inversion tested in real space on an inversion-symmetric flake
def inversion_defect(p):
    sites = [(i, j) for i in range(-2, 3) for j in range(-2, 3) if abs(i + j) <= 2]
    pos = np.array([[a * (i + j / 2), a * r3 / 2 * j] for i, j in sites])
    n = len(sites)
    h = np.kron(np.eye(n), np.diag([p['e1'], p['e2'], p['e2']]))
    for i in range(n):
        for j in range(n):
            for bond, hop in hop_list(p):
                if np.allclose(pos[j] - pos[i], bond):
                    h[3*i:3*i+3, 3*j:3*j+3] += hop
    perm = np.zeros((n, n))
    for i, (u, v) in enumerate(sites):
        perm[sites.index((-u, -v)), i] = 1
    inv = np.kron(perm, orbital_rep(-np.eye(3))[:3, :3])
    return n, np.abs(inv @ h @ inv.T - h).max()


even = dict(base, t1=0.0, t12=0.0)
n_sites, defect_full = inversion_defect(base)
_, defect_even = inversion_defect(even)
assert abs(defect_full - 2 * max(base['t1'], base['t12'])) < 1e-12
assert defect_even < 1e-12

# Origin of odd hops: eliminate chalcogen p orbitals to second order
height, v_sigma, v_pi, d_minus_p = 0.156, -1.5, 0.7, 4.0


def pd_matrix(vector):
    n = vector / np.linalg.norm(vector)
    rows = []
    for q in Q[:3]:
        s = n @ q @ n
        rows.append(n * s * v_sigma + 2 / r3 * (q @ n - n * s) * v_pi)
    return np.array(rows)


def mediated_hop(bond, kind, turn=1):
    ligands = []
    for deg in (30, 150, 270):
        xy = turn * a / r3 * np.array([np.cos(np.radians(deg)), np.sin(np.radians(deg))])
        ligands.append(np.append(xy, height))
        ligands.append(np.append(xy if kind == 'prism' else -xy, -height))
    total = np.zeros((3, 3))
    for x in ligands:
        if any(np.allclose(x - bond, y) for y in ligands):
            total += pd_matrix(-x) @ pd_matrix(bond - x).T / d_minus_p
    return total


bond_x = np.array([a, 0, 0])
odd_part = {}
for label, kind, turn in (('prism', 'prism', 1), ('turned', 'prism', -1),
                          ('octahedron', 'octahedron', 1)):
    forward = mediated_hop(bond_x, kind, turn)
    backward = mediated_hop(-bond_x, kind, turn)
    assert np.allclose(backward, forward.T)
    assert np.abs(forward).max() > 0.01
    odd_part[label] = (forward - backward) / 2
    if kind == 'prism':
        mirror = np.diag([1, -1, 1])
        assert np.allclose(backward, mirror @ forward @ mirror)
assert min(odd_part['prism'][0, 1], odd_part['prism'][1, 2]) > 0.01
assert np.allclose(odd_part['turned'], -odd_part['prism'])
assert np.abs(odd_part['octahedron']).max() < 1e-12

# Closed forms, determinant criterion, orbital moment, time reversal
for _ in range(30):
    k = rng.uniform(-12, 12, 2)
    S, A = closed_form(k, base)
    h0 = bloch(k, base)
    assert np.allclose(h0, S + 1j * A, atol=1e-12)
    up, down = bloch(k, base, 1), bloch(k, base, -1)
    energy = rng.uniform(-2, 4)
    difference = (np.linalg.det(up - energy * np.eye(3))
                  - np.linalg.det(down - energy * np.eye(3)))
    assert abs(difference + 4 * lam * f_value(S, A, energy)) < 1e-11
    levels, vec = np.linalg.eigh(h0)
    small = 1e-4
    slope = (bands(k, base, 1, soc=small) - bands(k, base, -1, soc=small)) / small
    for n in range(3):
        moment = (vec[:, n].conj() @ Lz @ vec[:, n]).real
        assert abs(moment - lz_formula(S, A, levels, n)) < 1e-7
        assert abs(moment - slope[n]) < 1e-3   # finite-difference error
    assert np.allclose(bands(k, base, 1), bands(-k, base, -1))

# Splitting over the Brillouin zone with hops switched off in turn
K = np.array([4 * np.pi / (3 * a), 0.0])
b1 = 2 * np.pi / a * np.array([1, -1 / r3])
b2 = 2 * np.pi / a * np.array([0, 2 / r3])
f = np.arange(60) / 60
zone = f[:, None, None] * b1 + f[None, :, None] * b2
cases = {'t1 and t12 on': base, 't1 = t12 = 0': even,
         'only t12 on': dict(base, t1=0.0), 'only t1 on': dict(base, t12=0.0),
         'only t1 on, t2 = 0': dict(base, t12=0.0, t2=0.0)}
split = {}
for name, p in cases.items():
    whole = np.abs(bands(zone, p, 1) - bands(zone, p, -1)).max()
    at_k = np.abs(bands(K, p, 1) - bands(K, p, -1)).max()
    split[name] = (whole, at_k)
assert split['t1 = t12 = 0'][0] < 1e-12
assert split['only t1 on, t2 = 0'][0] < 1e-12
assert split['only t1 on'][0] > 1e-3 and split['only t1 on'][1] < 1e-12
assert split['only t12 on'][1] > 1e-3
gm = np.stack([np.zeros(50), np.linspace(0, 2 * np.pi / (r3 * a), 50)], axis=-1)
gm_split = np.abs(bands(gm, base, 1) - bands(gm, base, -1)).max()
assert gm_split < 1e-12

# Splitting law at K, including odd hopping weaker than spin-orbit coupling
scan = []
for t in (0.0, 0.005, 0.010, 0.020, 0.34):
    lower = []
    for s in (1, -1):
        ev, vec = np.linalg.eigh(bloch(K, dict(base, t12=t), s))
        lower.append(ev[np.abs(vec[0])**2 < 0.5].min())
    measured = abs(lower[0] - lower[1])
    assert abs(measured - 2 * min(3 * r3 * t, lam)) < 1e-12
    scan.append((t, measured))

up_K, down_K = bands(K, base, 1), bands(K, base, -1)
centre = base['e2'] - 1.5 * (base['t11'] + base['t22'])
A_K = -3 * r3 * base['t12']
for s, ev in ((1, up_K), (-1, down_K)):
    formula = sorted([base['e1'] - 3 * base['t0'], centre - abs(A_K + s * lam),
                      centre + abs(A_K + s * lam)])
    assert np.allclose(ev, formula)
split_K = up_K[0] - down_K[0]
split_Kp = bands(-K, base, 1)[0] - bands(-K, base, -1)[0]
even_K = bands(K, even, 1)

# Full evaluation halfway from Gamma to K
half = K / 2
S_h, A_h = closed_form(half, base)
lev_h = bands(half, base)
F_h = f_value(S_h, A_h, lev_h[0])
lz_h = lz_formula(S_h, A_h, lev_h, 0)
split_h = bands(half, base, 1)[0] - bands(half, base, -1)[0]

# Hole mass and density at which the second spin branch starts to fill
hb2m = const.hbar**2 / const.m_e / const.e * 1e18


def hole_mass(direction, step):
    d = step * np.array(direction)
    e = [bands(K + x * d, base, 1)[0] for x in (-1, 0, 1)]
    return -hb2m * step**2 / (e[0] - 2 * e[1] + e[2])


mass = hole_mass([1, 0], 0.02)
assert abs(mass / hole_mass([0, 1], 0.02) - 1) < 1e-3
assert abs(mass / hole_mass([1, 0], 0.04) - 1) < 1e-3


def fill_density(n):
    width = 3.0
    x = (np.arange(n) + 0.5) / n * 2 * width - width
    grid = K + np.stack(np.meshgrid(x, x, indexing='ij'), axis=-1)
    filled = bands(grid, base, 1)[..., 0] > down_K[0]
    assert not (filled[0].any() or filled[-1].any()
                or filled[:, 0].any() or filled[:, -1].any())
    return 2 * filled.sum() * (2 * width / n)**2 / (2 * np.pi)**2 * 1e14


dens_coarse, dens = fill_density(200), fill_density(400)
assert abs(dens / dens_coarse - 1) < 0.01
dens_parabolic = 2 * mass * split_K / (2 * np.pi * hb2m) * 1e14

# Neglected effects
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
odd_centre, odd_half_gap = up_K[1] + 2.0, 0.5
flip_c, flip_v = [], []
for sign in (1, -1):
    h5 = np.zeros((5, 5), complex)
    h5[:3, :3] = bloch(K, base)
    h5[3:, 3:] = [[odd_centre, 1j * sign * odd_half_gap],
                  [-1j * sign * odd_half_gap, odd_centre]]
    h10 = np.kron(np.eye(2), h5) + lam / 2 * sum(np.kron(s, l) for s, l in zip(pauli, L))
    ev = np.linalg.eigvalsh(h10)
    flip_v.append(abs(ev[1] - ev[0] - split_K))
    flip_c.append(ev[3] - ev[2])
p_weight, lam_p = 0.2, 0.05
frac = 0.1
gamma = np.zeros(2)
offset = up_K[0] - bands(gamma, base, 1)[0]
k3 = bands(K, base, 1, third=frac)[0]
split_K3 = k3 - bands(K, base, -1, third=frac)[0]
assert abs(split_K3 - split_K) < 1e-12
split_h3 = bands(half, base, 1, third=frac)[0] - bands(half, base, -1, third=frac)[0]
offset3 = k3 - bands(gamma, base, 1, third=frac)[0]
kT = const.k * 300 / const.e

print("Rough inputs: a = %.2f nm, lambda = %.3f eV" % (a, lam))
print("Rough inputs (eV):", ", ".join("%s=%.2f" % x for x in base.items()))
print("Flake sites: %d" % n_sites)
print("Largest change of H under inversion, full model: %.3f eV" % defect_full)
print("Same with t1 = t12 = 0: %.1e eV" % defect_even)
print("Chalcogen model, rough: height %.3f nm, V_pd_sigma %.1f eV, V_pd_pi %.1f eV, Ed-Ep %.1f eV"
      % (height, v_sigma, v_pi, d_minus_p))
for name, m in odd_part.items():
    print("Mediated odd hops, %s: t1 = %.3f eV, t12 = %.3f eV"
          % (name, m[0, 1] + 0.0, m[1, 2] + 0.0))
for name, (whole, at_k) in split.items():
    print("Largest spin splitting, %s: zone %.1f meV, at K %.1f meV"
          % (name, whole * 1e3, at_k * 1e3))
print("Largest splitting on Gamma-M, full model: %.1e meV" % (gm_split * 1e3))
print("K = %.3f 1/nm; A23(K) = %.4f eV; level centre e = %.4f eV" % (K[0], A_K, centre))
print("Levels at K, spin up (eV):", np.round(up_K, 4))
print("Levels at K, spin down (eV):", np.round(down_K, 4))
print("Valence splitting up-down: K %.1f meV, K' %.1f meV" % (split_K * 1e3, split_Kp * 1e3))
print("Levels at K with t1 = t12 = 0, either spin (eV):", np.round(even_K, 4))
for t, value in scan:
    print("Splitting of lower dxy/dx2-y2 level at K, t12 = %.3f eV: %.1f meV" % (t, value * 1e3))
print("Crossover t12 = lambda/(3 sqrt 3): %.4f eV" % (lam / (3 * r3)))
print("Halfway Gamma-K: A12 = %.4f, A13 = %.4f, A23 = %.4f eV" % (A_h[0, 1], A_h[0, 2], A_h[1, 2]))
print("Halfway: S11 = %.4f, S12 = %.4f, S13 = %.4f eV" % (S_h[0, 0], S_h[0, 1] + 0.0, S_h[0, 2]))
print("Halfway levels without spin-orbit (eV):", np.round(lev_h, 4))
print("Halfway valence: F = %.4f eV^2, <Lz> = %.4f" % (F_h, lz_h))
print("Halfway valence splitting: first order %.2f meV, exact %.2f meV" % (lam * lz_h * 1e3, split_h * 1e3))
print("Hole mass at K, upper spin branch: %.3f m_e" % mass)
print("K-valley hole density where second branch starts: %.3e cm^-2" % dens)
print("Mesh shift of that density, 200 to 400 points per side: %.2f %%" % (100 * (dens / dens_coarse - 1)))
print("Same density from constant mass: %.3e cm^-2" % dens_parabolic)
print("Rough dxz/dyz levels above conduction level at K: %.1f and %.1f eV"
      % (odd_centre - odd_half_gap - up_K[1], odd_centre + odd_half_gap - up_K[1]))
print("Neglected spin flip: conduction splitting up to %.2f meV" % (max(flip_c) * 1e3))
print("Neglected spin flip: valence splitting change up to %.2f meV" % (max(flip_v) * 1e3))
print("Chalcogen spin-orbit, rough p weight %.1f and constant %.2f eV: up to %.0f meV"
      % (p_weight, lam_p, p_weight * lam_p * 1e3))
print("Third-neighbour hops, trial fraction of nearest: %.1f" % frac)
print("With them: K splitting %.1f meV, halfway splitting %.2f meV" % (split_K3 * 1e3, split_h3 * 1e3))
print("Valence top K minus Gamma: %.1f meV; with third neighbours %.1f meV" % (offset * 1e3, offset3 * 1e3))
print("kT at 300 K: %.2f meV; Boltzmann factor of K splitting: %.2e" % (kT * 1e3, np.exp(-split_K / kT)))
print("success")
```

Printed output:

```
Rough inputs: a = 0.32 nm, lambda = 0.075 eV
Rough inputs (eV): e1=1.05, e2=2.10, t0=-0.19, t1=0.40, t2=0.50, t11=0.22, t12=0.34, t22=0.06
Flake sites: 19
Largest change of H under inversion, full model: 0.800 eV
Same with t1 = t12 = 0: 8.9e-16 eV
Chalcogen model, rough: height 0.156 nm, V_pd_sigma -1.5 eV, V_pd_pi 0.7 eV, Ed-Ep 4.0 eV
Mediated odd hops, prism: t1 = 0.212 eV, t12 = 0.119 eV
Mediated odd hops, turned: t1 = -0.212 eV, t12 = -0.119 eV
Mediated odd hops, octahedron: t1 = 0.000 eV, t12 = 0.000 eV
Largest spin splitting, t1 and t12 on: zone 150.0 meV, at K 150.0 meV
Largest spin splitting, t1 = t12 = 0: zone 0.0 meV, at K 0.0 meV
Largest spin splitting, only t12 on: zone 150.0 meV, at K 150.0 meV
Largest spin splitting, only t1 on: zone 148.2 meV, at K 0.0 meV
Largest spin splitting, only t1 on, t2 = 0: zone 0.0 meV, at K 0.0 meV
Largest splitting on Gamma-M, full model: 4.9e-12 meV
K = 13.090 1/nm; A23(K) = -1.7667 eV; level centre e = 1.6800 eV
Levels at K, spin up (eV): [-0.0117  1.62    3.3717]
Levels at K, spin down (eV): [-0.1617  1.62    3.5217]
Valence splitting up-down: K 150.0 meV, K' -150.0 meV
Levels at K with t1 = t12 = 0, either spin (eV): [1.605 1.62  1.755]
Splitting of lower dxy/dx2-y2 level at K, t12 = 0.000 eV: 0.0 meV
Splitting of lower dxy/dx2-y2 level at K, t12 = 0.005 eV: 52.0 meV
Splitting of lower dxy/dx2-y2 level at K, t12 = 0.010 eV: 103.9 meV
Splitting of lower dxy/dx2-y2 level at K, t12 = 0.020 eV: 150.0 meV
Splitting of lower dxy/dx2-y2 level at K, t12 = 0.340 eV: 150.0 meV
Crossover t12 = lambda/(3 sqrt 3): 0.0144 eV
Halfway Gamma-K: A12 = 1.3856, A13 = 0.0000, A23 = -0.5889 eV
Halfway: S11 = 0.8600, S12 = 0.0000, S13 = -1.0000 eV
Halfway levels without spin-orbit (eV): [-0.5065  2.8449  3.0016]
Halfway valence: F = -2.1904 eV^2, <Lz> = 0.7452
Halfway valence splitting: first order 55.89 meV, exact 55.89 meV
Hole mass at K, upper spin branch: 0.651 m_e
K-valley hole density where second branch starts: 5.104e+13 cm^-2
Mesh shift of that density, 200 to 400 points per side: -0.06 %
Same density from constant mass: 4.082e+13 cm^-2
Rough dxz/dyz levels above conduction level at K: 1.5 and 2.5 eV
Neglected spin flip: conduction splitting up to 2.33 meV
Neglected spin flip: valence splitting change up to 1.69 meV
Chalcogen spin-orbit, rough p weight 0.2 and constant 0.05 eV: up to 10 meV
Third-neighbour hops, trial fraction of nearest: 0.1
With them: K splitting 150.0 meV, halfway splitting 61.81 meV
Valence top K minus Gamma: 78.3 meV; with third neighbours 327.0 meV
kT at 300 K: 25.85 meV; Boltzmann factor of K splitting: 3.02e-03
success
```
